# Cooling of hot electrons in copper by a cold lattice: verification in Python

```python
"""Cooling of hot electrons in copper by a lattice held at fixed temperature.

Result under test: if gamma*T*dT/dt = -G*(T - T0), the time from T1 to T2 is
    t = (gamma/G) * (T1 - T2 + T0*log((T1 - T0)/(T2 - T0))).
gamma: electronic heat capacity divided by T, J/(m^3 K^2)
G: electron-lattice coupling, W/(m^3 K);  T0: lattice temperature, K
T1, T2: initial and final electron temperatures, K
The program also sizes effects that this model neglects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, lambertw

gamma, G = 97.0, 1e17
T0, T1, T2 = 300.0, 3000.0, 1000.0
PS = 1e-12
kB, eV = const.k, const.e
kB_eV = kB / eV

# Rough typical values for copper, used only to size neglected effects
mass_density, molar_mass = 8960.0, 0.06355   # kg/m^3, kg/mol
d_top, d_bottom = 2.0, 5.0                  # eV below the Fermi level
lam = 0.15                                # phonon enhancement of gamma
theta = 340.0                             # Debye temperature, K
kappa_300 = 400.0                         # W/(m K)
h_interface = 1e8                         # W/(m^2 K)
thickness = 50e-9                         # m


def time_formula(start, end):
    """Closed-form cooling time in ps."""
    log_part = T0 * np.log((start - T0) / (end - T0))
    return gamma / G * (start - end + log_part) / PS


def linear_heat_capacity(T):
    return gamma * T


def linear_power(Te, Tl):
    return G * (Te - Tl)


def integrate_cooling(end, capacity=linear_heat_capacity,
                      power=linear_power, lattice_capacity=np.inf):
    """Integrate the heat balance; return time in ps and lattice T in K."""
    def rates(t, y):
        p = power(y[0], y[1]) * PS
        return [-p / capacity(y[0]), p / lattice_capacity]

    def reached(t, y):
        return y[0] - end
    reached.terminal = True
    reached.direction = -1
    sol = solve_ivp(rates, (0, 20), [T1, T0], method="DOP853",
                    events=reached, rtol=1e-9, atol=1e-8)
    assert sol.status == 1
    return sol.t_events[0][0], sol.y_events[0][0][1]


# --- Main result against direct integration of the differential equation
t_main = time_formula(T1, T2)
t_ode, _ = integrate_cooling(T2)
assert abs(t_main / t_ode - 1) < 1e-6
assert abs(t_main - 2.3) < 0.05
linear_part = gamma / G * (T1 - T2) / PS
log_part = t_main - linear_part
rate_start = G * (T1 - T0) / (gamma * T1) * 1e-15
rate_end = G * (T2 - T0) / (gamma * T2) * 1e-15
lower = (T1 - T2) / rate_start / 1000
upper = (T1 - T2) / rate_end / 1000
assert lower < t_ode < upper

# --- Full cooling curve and its late exponential
tau = gamma * T0 / G / PS
w1 = (T1 - T0) / T0


def temperature(t):
    return T0 * (1 + lambertw(w1 * np.exp(w1 - t / tau)).real)


for target in (2000.0, 1000.0, 500.0):
    t_hit, _ = integrate_cooling(target)
    assert abs(temperature(t_hit) - target) < 0.01
t_303, _ = integrate_cooling(303.0)
t_301, _ = integrate_cooling(301.0)
tau_late = (t_301 - t_303) / np.log(3)
assert abs(tau_late / tau - 1) < 0.01   # remaining excess is up to 1% of T0

# --- Error made by freezing the heat capacity at its initial value
t_frozen, _ = integrate_cooling(T2, capacity=lambda T: gamma * T1)
t_frozen_formula = gamma * T1 / G * np.log((T1 - T0) / (T2 - T0)) / PS
assert abs(t_frozen / t_frozen_formula - 1) < 1e-6
assert t_frozen > 1.5 * t_main

# --- Lattice warming: coupled equations against energy conservation
n_atom = mass_density * const.N_A / molar_mass
C_lattice = 3 * n_atom * kB


def warmed_lattice(T):
    return T0 + gamma * (T1**2 - T**2) / (2 * C_lattice)


t_warm, Tl_end = integrate_cooling(T2, lattice_capacity=C_lattice)
t_warm_quad = quad(lambda T: gamma * T / (G * (T - warmed_lattice(T))),
                   T2, T1)[0] / PS
assert abs(t_warm / t_warm_quad - 1) < 1e-6
assert abs(Tl_end - warmed_lattice(T2)) < 0.01

# --- d electrons: flat sp band plus flat d band holding ten electrons
gamma_bare = gamma / (1 + lam)
g_sp = 3 * gamma_bare / (np.pi**2 * kB**2) * eV / n_atom  # per eV and atom
g_d = 10 / (d_bottom - d_top)
ratio = g_d / g_sp


def d_moment(order, T):
    """Moment of the thermal window over the d band, in units of kT."""
    def integrand(x):
        return x**order * expit(x) * expit(-x)
    return quad(integrand, d_top / (kB_eV * T), d_bottom / (kB_eV * T),
                epsabs=1e-13)[0]


def capacity_factor(T):
    """Heat capacity at fixed electron number over its sp-band value."""
    m0, m1, m2 = (d_moment(k, T) for k in range(3))
    extra = ratio * m2 - (ratio * m1)**2 / (1 + ratio * m0)
    return 1 + extra / (np.pi**2 / 3)


def coupling_factor(T):
    """Rise of G for constant electron-phonon matrix elements."""
    return 1 + ((1 + ratio)**2 - 1) * d_moment(0, T)


edges = np.linspace(-8, 8, 8001)
mid = (edges[1:] + edges[:-1]) / 2
step = edges[1] - edges[0]
dos = g_sp + g_d * ((mid > -d_bottom) & (mid < -d_top))
electron_number = np.sum(dos[mid < 0]) * step


def internal_energy(T):
    """Energy in eV per atom, chemical potential from electron number."""
    def excess(mu):
        f = expit(-(mid - mu) / (kB_eV * T))
        return np.sum(dos * f) * step - electron_number
    mu = brentq(excess, -0.5, 0.5, xtol=1e-13)
    return np.sum(dos * mid * expit(-(mid - mu) / (kB_eV * T))) * step


dT = 5.0
C_difference = (internal_energy(T1 + dT) - internal_energy(T1 - dT)) / (2 * dT)
C_sp = np.pi**2 / 3 * g_sp * kB_eV**2 * T1
excess_numeric = C_difference / C_sp - 1
excess_formula = capacity_factor(T1) - 1
# The moments use an unshifted chemical potential: an error of order 1%
assert abs(excess_formula / excess_numeric - 1) < 0.02
occupation = expit(-edges / (kB_eV * T1))
coupling_sum = np.sum(dos**2 * (occupation[:-1] - occupation[1:])) / g_sp**2
assert abs(coupling_factor(T1) / coupling_sum - 1) < 1e-4


def capacity_with_d(T):
    return gamma * T + gamma_bare * T * (capacity_factor(T) - 1)


def power_with_d(Te, Tl):
    return linear_power(Te, Tl) * coupling_factor(Te)


t_d_capacity, _ = integrate_cooling(T2, capacity=capacity_with_d)
t_d_both, _ = integrate_cooling(T2, capacity=capacity_with_d,
                                power=power_with_d)

# --- Loss of the phonon enhancement of gamma in hot electrons
t_bare, _ = integrate_cooling(T2, capacity=lambda T: gamma_bare * T)


# --- Finite phonon energies in a Debye spectrum
def debye_term(T):
    """Tends to T plus a constant at high temperature."""
    integral = quad(lambda x: x**4 / np.expm1(x), 0, theta / T)[0]
    return 4 * T**5 / theta**4 * integral


def debye_power(Te, Tl):
    return G * (debye_term(Te) - debye_term(Tl))


debye_change = debye_power(T2, T0) / linear_power(T2, T0) - 1
debye_leading = -theta**2 / (18 * T2 * T0)
assert abs(debye_change - debye_leading) < 1e-3   # next term is about 5e-4
t_debye, _ = integrate_cooling(T2, power=debye_power)

# --- The four effects together
t_all, Tl_all = integrate_cooling(
    T2, capacity=lambda T: gamma_bare * T * capacity_factor(T),
    power=lambda Te, Tl: debye_power(Te, Tl) * coupling_factor(Te),
    lattice_capacity=C_lattice)
assert abs(t_all / t_main - 1) < 0.2

# --- Film and thermalization estimates
diffusivity = kappa_300 / (T0 * gamma)   # kappa*T/T0: omits e-e scattering
spread_time = thickness**2 / (np.pi**2 * diffusivity)
interface_share = h_interface / (G * thickness)
lattice_loss_time = C_lattice * thickness / h_interface
E_F = const.hbar**2 * (3 * np.pi**2 * n_atom)**(2 / 3) / (2 * const.m_e)
therm_hot = const.hbar * E_F / (kB * T1)**2
therm_cool = const.hbar * E_F / (kB * T2)**2
assert spread_time < 0.05 * t_main * PS
assert lattice_loss_time > 100 * t_main * PS


def change(t):
    return f"{t:.3f} ps ({100 * (t / t_main - 1):+.1f} %)"


print(f"gamma = {gamma:.0f} J/(m^3 K^2), G = {G:.1e} W/(m^3 K)")
print(f"T0, T1, T2 = {T0:.0f}, {T1:.0f}, {T2:.0f} K")
print(f"gamma/G = {gamma / G * 1e15:.3f} fs/K")
print(f"logarithm ln((T1-T0)/(T2-T0)) = {np.log((T1-T0)/(T2-T0)):.4f}")
print(f"linear part of time = {linear_part:.3f} ps")
print(f"logarithmic part of time = {log_part:.3f} ps")
print(f"cooling time, formula = {t_main:.4f} ps")
print(f"cooling time, integrated equation = {t_ode:.4f} ps")
print(f"cooling rate at T1, T2 = {rate_start:.3f}, {rate_end:.3f} K/fs")
print(f"bounds on time = {lower:.3f}, {upper:.3f} ps")
print(f"tau = gamma*T0/G = {tau:.3f} ps")
print(f"late decay time, 303 to 301 K = {tau_late:.3f} ps")
for t in (0.5, 1.0, 1.5, 2.0, 3.0, 4.0):
    print(f"electron temperature at {t:.1f} ps = {temperature(t):.0f} K")
print(f"time with heat capacity frozen at T1 = {t_frozen:.3f} ps")
print("Neglected effects (rough copper inputs)")
print(f"density = {mass_density:.0f} kg/m^3, M = {molar_mass * 1e3:.2f} g/mol")
print(f"atom density = {n_atom:.3e} 1/m^3")
print(f"lattice heat capacity = {C_lattice:.3e} J/(m^3 K)")
print(f"heat released = {gamma * (T1**2 - T2**2) / 2:.3e} J/m^3")
print(f"lattice temperature at end = {Tl_end:.1f} K")
print(f"time, warming lattice = {change(t_warm)}")
print(f"d band from {d_top:.0f} to {d_bottom:.0f} eV below Fermi level")
print(f"sp, d densities of states = {g_sp:.3f}, {g_d:.3f} 1/(eV atom)")
print(f"d-band rise of C at T1 = {100 * excess_formula:.1f} %")
print(f"same from internal energy = {100 * excess_numeric:.1f} %")
print(f"d-band rise of G at T1 = {100 * (coupling_factor(T1) - 1):.1f} %")
print(f"time, d band in C only = {change(t_d_capacity)}")
print(f"time, d band in C and G = {change(t_d_both)}")
print(f"phonon enhancement lambda = {lam:.2f}")
print(f"gamma without enhancement = {gamma_bare:.1f} J/(m^3 K^2)")
print(f"time, enhancement lost = {change(t_bare)}")
print(f"Debye temperature = {theta:.0f} K")
print(f"Debye change of power at T2 = {100 * debye_change:.2f} %")
print(f"leading-order estimate = {100 * debye_leading:.2f} %")
print(f"time, Debye phonons = {change(t_debye)}")
print(f"time, four effects together = {change(t_all)}")
print(f"lattice temperature then = {Tl_all:.1f} K")
print(f"film thickness = {thickness * 1e9:.0f} nm")
print(f"thermal conductivity at 300 K = {kappa_300:.0f} W/(m K)")
print(f"electron heat diffusivity = {diffusivity * 1e4:.0f} cm^2/s")
print(f"heat spreading time without e-e scattering = {spread_time * 1e15:.0f} fs")
print(f"interface conductance = {h_interface:.0e} W/(m^2 K)")
print(f"interface loss over lattice loss = {100 * interface_share:.1f} %")
print(f"lattice cooling time of film = {lattice_loss_time * 1e9:.2f} ns")
print(f"free-electron Fermi energy = {E_F / eV:.2f} eV")
print(f"hbar*E_F/(kT)^2 at T1 = {therm_hot * 1e15:.0f} fs")
print(f"hbar*E_F/(kT)^2 at T2 = {therm_cool * 1e15:.0f} fs")
print("all assertions hold")
```

Running it gives:

```
gamma = 97 J/(m^3 K^2), G = 1.0e+17 W/(m^3 K)
T0, T1, T2 = 300, 3000, 1000 K
gamma/G = 0.970 fs/K
logarithm ln((T1-T0)/(T2-T0)) = 1.3499
linear part of time = 1.940 ps
logarithmic part of time = 0.393 ps
cooling time, formula = 2.3328 ps
cooling time, integrated equation = 2.3328 ps
cooling rate at T1, T2 = 0.928, 0.722 K/fs
bounds on time = 2.156, 2.771 ps
tau = gamma*T0/G = 0.291 ps
late decay time, 303 to 301 K = 0.293 ps
electron temperature at 0.5 ps = 2541 K
electron temperature at 1.0 ps = 2092 K
electron temperature at 1.5 ps = 1659 K
electron temperature at 2.0 ps = 1251 K
electron temperature at 3.0 ps = 583 K
electron temperature at 4.0 ps = 322 K
time with heat capacity frozen at T1 = 3.928 ps
Neglected effects (rough copper inputs)
density = 8960 kg/m^3, M = 63.55 g/mol
atom density = 8.491e+28 1/m^3
lattice heat capacity = 3.517e+06 J/(m^3 K)
heat released = 3.880e+08 J/m^3
lattice temperature at end = 410.3 K
time, warming lattice = 2.471 ps (+5.9 %)
d band from 2 to 5 eV below Fermi level
sp, d densities of states = 0.254, 3.333 1/(eV atom)
d-band rise of C at T1 = 13.4 %
same from internal energy = 13.3 %
d-band rise of G at T1 = 8.7 %
time, d band in C only = 2.381 ps (+2.1 %)
time, d band in C and G = 2.351 ps (+0.8 %)
phonon enhancement lambda = 0.15
gamma without enhancement = 84.3 J/(m^3 K^2)
time, enhancement lost = 2.029 ps (-13.0 %)
Debye temperature = 340 K
Debye change of power at T2 = -2.09 %
leading-order estimate = -2.14 %
time, Debye phonons = 2.361 ps (+1.2 %)
time, four effects together = 2.180 ps (-6.6 %)
lattice temperature then = 399.2 K
film thickness = 50 nm
thermal conductivity at 300 K = 400 W/(m K)
electron heat diffusivity = 137 cm^2/s
heat spreading time without e-e scattering = 18 fs
interface conductance = 1e+08 W/(m^2 K)
interface loss over lattice loss = 2.0 %
lattice cooling time of film = 1.76 ns
free-electron Fermi energy = 7.04 eV
hbar*E_F/(kT)^2 at T1 = 69 fs
hbar*E_F/(kT)^2 at T2 = 624 fs
all assertions hold
```
